\section*{Constant-field scaling and its limits}

\textbf{Student.} Dennard's rules divide all lengths and voltages of a MOSFET by $k$ and multiply the doping by $k$. Why is the doping not multiplied by $k^3$, since a volume shrinks by $k^3$?

\textbf{Lecturer.} Because the doping has to satisfy Poisson's equation. Take an n-channel device with uniform acceptor density $N$, a depleted substrate of permittivity $\varepsilon$, a charge-free oxide and an inversion layer of zero thickness. Measure lengths in units of the channel length $L$ and potentials in units of the supply $V$, so that $\mathbf r=L\boldsymbol\xi$ and $\psi=V\varphi$. In the depleted region
\begin{equation}
\nabla^2\psi=\frac{qN}{\varepsilon}
\quad\Rightarrow\quad
\nabla_\xi^2\varphi=\Pi,\qquad \Pi=\frac{qNL^2}{\varepsilon V}.
\label{eq:poisson}
\end{equation}
With $L\to L/k$ and $V\to V/k$, the group $\Pi$ keeps its value if $N\to kN$. If every boundary potential is also divided by $k$, then $\varphi(\boldsymbol\xi)$ is unchanged, and the field $(V/L)\nabla_\xi\varphi$ has the same magnitude at corresponding points.

\textbf{Student.} The inversion charge also enters the boundary conditions. Does it fit?

\textbf{Lecturer.} Its sheet density is $c(V_{\mathrm{od}}-V_x)$, where $c$ is the oxide capacitance per area, $V_{\mathrm{od}}=V-V_t$ is the overdrive and $V_x$ is the channel potential relative to the source. The thinner oxide gives $c\to kc$, and the voltages fall by $k$, so the sheet density is unchanged. This matches the unchanged jump in $\varepsilon$ times the normal field. I take $V_t$ to be designed in proportion to $V$.

\textbf{Student.} My case goes from 350 nm at 3.3 V to 250 nm at 2.5 V. The length ratio is $k=1.40$, which calls for 2.36 V. The rules don't describe this step.

\textbf{Lecturer.} Then add a field factor $\alpha$. Let $L\to L/k$, $V\to\alpha V/k$ and $N\to\alpha kN$. Equation (\ref{eq:poisson}) keeps its $\Pi$, and every field is multiplied by $\alpha$. Your voltage is divided by $s=k/\alpha=1.32$, so $\alpha=1.06$. Constant-field scaling is the case $\alpha=1$.

Three further groups enter the model:
\begin{equation}
u=\frac{V_{\mathrm{od}}}{E_cL},\qquad
b=\frac{\psi_{\mathrm{bi}}}{V},\qquad
a=\frac{V_t}{V_n},\quad V_n=\frac{nk_BT}{q}.
\label{eq:groups}
\end{equation}
Here $E_c$ is the critical field for velocity saturation, $\psi_{\mathrm{bi}}$ the built-in potential of the drain junction and $n$ the subthreshold slope factor. I hold all three fixed, together with the mobility $\mu$ and the temperature $T$.

\subsection*{The velocity parameter $u$}

\textbf{Student.} Textbook current goes as $V_{\mathrm{od}}^2$. With velocity saturation it goes as $V_{\mathrm{od}}$. Surely the current rule can't survive both.

\textbf{Lecturer.} Derive the current first. Let the carrier speed be $\mu E/(1+E/E_c)$ up to $E=E_c$ and constant at $\mu E_c/2$ above it. With channel width $W$, current continuity gives $I(1+E/E_c)=\mu cW(V_{\mathrm{od}}-V_x)E$. Integrate from source to drain, and let saturation begin when the drain end reaches $E_c$:
\begin{equation}
\frac{\mu cW(V_{\mathrm{od}}V_D-V_D^2/2)}{L+V_D/E_c}
=\frac{\mu cWE_c}{2}(V_{\mathrm{od}}-V_D).
\end{equation}
The solution is $V_D=V_{\mathrm{od}}/(1+u)$, and hence
\begin{equation}
I=\frac{\mu cW}{2L}\,\frac{V_{\mathrm{od}}^2}{1+u}.
\label{eq:ion}
\end{equation}
Under constant-field scaling $u$ is invariant, $c$ grows by $k$, and $V_{\mathrm{od}}^2$ falls by $k^2$. So $I\to I/k$ for any $u$.

\textbf{Student.} And when $\alpha$ differs from one?

\textbf{Lecturer.} Then $u\to\alpha u$, and
\begin{equation}
\frac{I'}{I}=\frac{\alpha^2g}{k},\qquad g=\frac{1+u}{1+\alpha u}.
\label{eq:g}
\end{equation}
The two limits, with their leading corrections at fixed $\alpha$, are
\begin{equation}
g\simeq 1-(\alpha-1)u\quad(u\to0),\qquad
g\simeq\frac1\alpha\left[1+\frac{1-1/\alpha}{u}\right]\quad(u\to\infty).
\end{equation}
Near $\alpha=1$ the current varies as $\alpha^{m}$ with $m=(2+u)/(1+u)$. This exponent runs from 2 to 1 and equals $3/2$ at $u=1$, which marks the crossover.

\textbf{Student.} On which side is my device?

\textbf{Lecturer.} Use a model device with assumed $E_c=0.004$ V/nm and assumed $V_t=0.6$ V at the older node. Then $u=1.93$ before the step and 2.05 after it, both on the large side. At the older overdrive the crossover length is $V_{\mathrm{od}}/E_c=675$ nm. Equation (\ref{eq:g}) gives $g=0.9616$. The large-$u$ formula gives 0.9708 and the small-$u$ formula 0.8831, so the large-$u$ formula is the closer one.

\subsection*{Delay and power}

\textbf{Student.} If the current falls, how can the gate get faster?

\textbf{Lecturer.} The charge to be moved falls more. The gate capacitance $C=cWL$ scales as $1/k$, so $CV$ scales as $1/k^2$ at constant field, while $I$ scales as $1/k$. The delay $\tau=CV/I$ therefore scales as $1/k$. Define the power scale per gate as $P=IV$. If a gate draws the charge $CV$ from the supply on average $\eta$ times per delay $\tau$, its switching power is $\eta CV^2/\tau=\eta P$. At fixed $\eta$ it scales like $P$. With areas falling as $1/k^2$, the rules follow:

\begin{center}
\begin{tabular}{lcccc}
Quantity & $\alpha=1$ & value & general $\alpha$ & your step\\ \hline
$I$ & $1/k$ & 0.714 & $\alpha^2g/k$ & 0.773\\
$C$ & $1/k$ & 0.714 & $1/k$ & 0.714\\
$\tau=CV/I$ & $1/k$ & 0.714 & $1/(\alpha kg)$ & 0.700\\
$P=IV$ & $1/k^2$ & 0.510 & $\alpha^3g/k^2$ & 0.585\\
$P\tau=CV^2$ & $1/k^3$ & 0.364 & $\alpha^2/k^3$ & 0.410\\
$P/(WL)$ & $1$ & 1 & $\alpha^3g$ & 1.15
\end{tabular}
\end{center}

\textbf{Student.} So the higher voltage buys speed and costs power density.

\textbf{Lecturer.} Yes. Relative to constant field, the delay is multiplied by $1/(\alpha g)=0.980$ and the power density by $\alpha^3g=1.15$. The power-density factor tends to $\alpha^3$ for small $u$ and to $\alpha^2$ for large $u$.

For absolute values, assume $\mu=400$ cm$^2$/(V\,s), $c=0.005$ F/m$^2$ and $W=3500$ nm at the older node. The model's current goes from 2.49 to 1.92 mA, and its delay from 8.12 to 5.69 ps. This delay counts the transistor's own gate capacitance as the load.

\subsection*{The built-in parameter $b$}

\textbf{Student.} You divided every boundary potential by $k$. A junction's built-in potential doesn't follow the supply.

\textbf{Lecturer.} That breaks the invariance. For a one-sided abrupt junction at reverse bias $V$, integrating Poisson's equation twice gives the depletion width
\begin{equation}
d=\sqrt{\frac{2\varepsilon(\psi_{\mathrm{bi}}+V)}{qN}}.
\end{equation}
After the step, its ratio to the intended width $d/k$ is
\begin{equation}
D=\frac{kd'}{d}=\sqrt{\frac{1+sb}{1+b}}.
\label{eq:D}
\end{equation}
At fixed $s$ the limits are
\begin{equation}
D\simeq1+\frac{(s-1)b}{2}\quad(b\to0),\qquad
D\simeq\sqrt s\left[1-\frac{1-1/s}{2b}\right]\quad(b\to\infty).
\end{equation}
For $s>1$ the depletion region is wider than intended, so it takes a larger share of the channel length.

\textbf{Student.} Can doping repair it?

\textbf{Lecturer.} It can repair this width. Setting $d'=d/k$ requires
\begin{equation}
\frac{N'}{N}=\alpha k\,\frac{1+sb}{1+b},
\end{equation}
which tends to $\alpha k$ for small $b$ and to $k^2$ for large $b$. With an assumed $\psi_{\mathrm{bi}}=0.9$ V, the older node has $b=0.273$. Your step gives $D=1.034$, against 1.044 from the small-$b$ formula. The doping must rise by 1.59 instead of $\alpha k=1.48$.

\textbf{Student.} Where does this stop being a correction?

\textbf{Lecturer.} Put the crossover where the reduced supply equals $\psi_{\mathrm{bi}}$, at $s=1/b=3.67$. There $D=\sqrt{2/(1+b)}=1.25$. If you reach it by constant-field scaling from the older node, the channel length is 95.5 nm.

\subsection*{The thermal parameter $a$}

\textbf{Student.} Then I'll keep adjusting the doping and scale forever.

\textbf{Lecturer.} The off current stops you, because $T$ is fixed. For a saturated transistor at gate voltage $V_G$, let the model interpolate between weak and strong inversion, without velocity saturation, by
\begin{equation}
I_0(V_G)=\frac{2\mu cW}{L}V_n^2
\ln^2\!\left[1+e^{(V_G-V_t)/(2V_n)}\right].
\end{equation}
Far above threshold this becomes $\mu cW(V_G-V_t)^2/(2L)$, in agreement with equation (\ref{eq:ion}) at $u\to0$. At $V_G=0$ it is the off current. Its ratio to the on current is
\begin{equation}
r=4(1+u)\left(\frac{V_n}{V_{\mathrm{od}}}\right)^2\Lambda(a),
\qquad \Lambda(a)=\ln^2\!\left(1+e^{-a/2}\right).
\label{eq:r}
\end{equation}
The limits of $\Lambda$ are
\begin{equation}
\Lambda\simeq e^{-a}\left(1-e^{-a/2}\right)\quad(a\to\infty),\qquad
\Lambda\simeq\ln^2 2-\frac{a\ln2}{2}\quad(a\to0).
\end{equation}
The leading terms meet at $a=-2\ln(\ln2)=0.733$. Above that value the threshold suppresses leakage exponentially. Near $a=0$ it hardly does, since $\Lambda$ is then close to its zero-threshold value $\ln^22$.

\textbf{Student.} But a factor of $k$ in voltage is modest.

\textbf{Lecturer.} It sits in an exponent. Constant-field scaling sends $a\to a/k$ and $V_n/V_{\mathrm{od}}\to kV_n/V_{\mathrm{od}}$. While $a/k$ remains large,
\begin{equation}
\frac{r'}{r}\simeq k^2\exp\left[a\left(1-\frac1k\right)\right],
\end{equation}
which is $1+(2+a)(k-1)$ to first order in $k-1$. At $T=300$ K with an assumed $n=1.4$, the older node has $a=16.6$. For your actual step, equation (\ref{eq:r}) gives $r$ rising from $10^{-9.9}$ to $10^{-7.9}$, a factor of 101.

\textbf{Student.} Both ratios are tiny. When does leakage matter?

\textbf{Lecturer.} Compare powers. Leakage costs $rIV$ and switching costs $\eta IV$, so they are equal at $r=\eta$. Assume $\eta=0.0001$. Constant-field scaling from the older node then meets the condition
\begin{equation}
4(1+u)\left(\frac{kV_n}{V_{\mathrm{od}}}\right)^2\Lambda\!\left(\frac ak\right)=\eta
\end{equation}
at $k=3.15$. That corresponds to 111 nm, a supply of 1.05 V and a threshold of 0.191 V.

\textbf{Student.} So leakage reaches its crossover before the built-in potential does?

\textbf{Lecturer.} In this model, yes: $k=3.15$ comes before $k=3.67$. The order depends on the assumed $V_t$, $n$, $\eta$, $E_c$ and $\psi_{\mathrm{bi}}$.

\textbf{Student.} What if I also divide the temperature by $k$?

\textbf{Lecturer.} With $n$, $\mu$ and $E_c$ held fixed, $V_n$ falls by $k$. Then $a$, $V_n/V_{\mathrm{od}}$ and $r$ are invariant at constant field. At fixed temperature, the on-state rules hold under their stated premises while the leakage share of the power grows.

\textbf{Student.} Then my step has three separate verdicts.

\textbf{Lecturer.} It does. The field rises by the factor 1.06, which raises the power density by 1.15. The unscaled built-in potential widens the drain depletion region by 1.03 relative to its target unless the doping is raised further. The unscaled thermal voltage, together with the lower threshold, raises the off-to-on current ratio by 101.